# Multivariable Scaling of Anomalous Hall Resistivity and the Tian-Ye-Jin Form: test program

```python
"""Anomalous Hall scaling for two scatterers on one Dirac Fermi surface.

Result under test (hbar = e = v = 1, rho_AH = rho_yx = sigma_xy rho^2):
  rho_AH = alpha rho0 - (M0 rho0 + M1 rho1)(N0 rho0 + N1 rho1)/(4 pi).
It becomes alpha rho0 + beta rho0^2 + b (rho0 + rho1)^2, the Tian-Ye-Jin
(TYJ) form, only if M0 N1 + M1 N0 = 2 M1 N1.
Scatterer 0: impurities; scatterer 1: quasi-static phonons.
H = kx sx + ky sy + m sz, Fermi energy E, c = m/E.
A scatterer has vertex diag(u, d) and white-noise variance W;
p = u(1+c)/2, g = d(1-c)/2, t = p^2 + g^2 - p g,
M = (p^2 - g^2)/t, N = (p - g)^2/t.
Mixtures are labelled by x = rho0/(rho0 + rho1).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]], complex)
SZ = np.diag([1.0 + 0j, -1.0])


def vertex_numbers(c, vertex):
    p = vertex[0] * (1 + c) / 2
    g = vertex[1] * (1 - c) / 2
    t = p * p + g * g - p * g
    return p, g, t


def hall_factors(c, vertex):
    p, g, t = vertex_numbers(c, vertex)
    return (p * p - g * g) / t, (p - g) ** 2 / t


def variances(c, vertices, x, scale):
    """Variances that give resistivity fractions x and 1-x."""
    return [scale * f / vertex_numbers(c, v)[2]
            for f, v in zip((x, 1 - x), vertices)]


def semiclassical_parts(c, vertices, x):
    """Intrinsic, side-jump, non-crossing skew and crossed parts."""
    side = h_mean = e_mean = diff = 0.0
    for f, v in zip((x, 1 - x), vertices):
        p, g, t = vertex_numbers(c, v)
        e = (1 - c) / 2 * p * p - (1 + c) / 2 * g * g
        side += f * (e + c * p * g) / t
        h_mean += f * p * g / t
        e_mean += f * e / t
        diff += f * (p * p - g * g) / t
    return (-c / (4 * np.pi), -side / (2 * np.pi),
            -h_mean * (2 * e_mean + c * h_mean) / (4 * np.pi),
            diff * h_mean / (2 * np.pi))


def ladder(c, vertices, weights, third=0.0):
    """Kubo ladder at E = 1: returns sigma_xy and sigma_yy.
    third is the third moment of scatterer 0."""
    mats = [np.diag(np.array(v, complex)) for v in vertices]
    local = -0.25j * np.diag([1 + c, 1 - c])
    self_energy = sum(w * v @ local @ v for w, v in zip(weights, mats))
    v0 = mats[0]
    self_energy = self_energy + third * v0 @ local @ v0 @ local @ v0
    base = np.eye(2) - c * SZ - self_energy
    pole = base[0, 0] * base[1, 1]
    # The tangent map resolves the narrow peak at the Fermi circle.
    nodes, node_weights = np.polynomial.legendre.leggauss(40)
    low, high = -np.arctan(pole.real / pole.imag), np.pi / 2
    theta = low + (high - low) * (nodes + 1) / 2
    k = np.sqrt(pole.real + pole.imag * np.tan(theta))
    measure = (node_weights * (high - low) / 2 * pole.imag
               / np.cos(theta) ** 2 / (4 * np.pi))
    angles = 2 * np.pi * np.arange(8) / 8
    kx = (k[:, None] * np.cos(angles))[..., None, None]
    ky = (k[:, None] * np.sin(angles))[..., None, None]
    green = np.linalg.inv(base - kx * SX - ky * SY)
    green_adv = np.conj(np.swapaxes(green, -1, -2))

    def rung(mat):
        out = sum(w * v @ mat @ v for w, v in zip(weights, mats))
        return out + third * (v0 @ local @ v0 @ mat @ v0
                              + v0 @ mat @ v0 @ local.conj().T @ v0)

    basis = (SX, SY)
    bubble = np.zeros((2, 2), complex)
    kernel = np.zeros((2, 2), complex)
    for col, mat in enumerate(basis):
        summed = np.einsum('r,raij->ij', measure / 8,
                           green @ mat @ green_adv)
        dressed = rung(mat)
        for row, probe in enumerate(basis):
            bubble[row, col] = np.trace(probe @ summed) / 2
            kernel[row, col] = np.trace(probe @ dressed) / 2
    full = np.linalg.solve(np.eye(2) - kernel @ bubble, np.array([0, 1]))
    response = bubble @ full / np.pi
    return response[0].real, response[1].real


def ladder_limit(c, vertices, x, scale=4e-4):
    """Weak-disorder limit of the ladder Hall conductivity."""
    values = [ladder(c, vertices, variances(c, vertices, x, q))[0]
              for q in (scale, scale / 2)]
    return 2 * values[1] - values[0]


def crossed_sum(c, vertices, x, points=64):
    """Hall conductivity from explicit crossed fourth-order rates.
    Momentum unit: Fermi momentum. Returns the Psi and X parts."""
    s = np.sqrt(1 - c * c)
    energy, mass = 1 / s, c / s
    weights = variances(c, vertices, x, 1.0)
    mats = [np.diag(np.array(v, complex)) for v in vertices]
    rate = energy * sum(w * vertex_numbers(c, v)[2]
                        for w, v in zip(weights, vertices))
    step = 2 * np.pi / points
    circle = np.exp(1j * step * (np.arange(points) + 0.5))

    def numerator(q):
        out = np.zeros(q.shape + (2, 2), complex)
        out[:, 0, 0], out[:, 1, 1] = energy + mass, energy - mass
        out[:, 0, 1], out[:, 1, 0] = np.conj(q), q
        return out

    def spinor(z):
        return np.array([np.sqrt((1 + c) / 2), np.sqrt((1 - c) / 2) * z])

    psi = cross = 0.0
    deltas = step * np.arange(1, points, 2)
    for delta in deltas:
        k, kp = 1.0 + 0j, np.exp(1j * delta)
        ket, ketp = spinor(k), spinor(kp)
        bra, brap = ket.conj(), ketp.conj()
        shift, total = kp - k, k + kp
        psi_rate = cross_rate = 0.0
        for wi, vi in zip(weights, mats):
            for wj, vj in zip(weights, mats):
                first = bra @ vj @ ketp
                for a, b, off in ((circle, circle - shift, circle - shift),
                                  (circle + shift, circle, circle + shift)):
                    middle = vi @ numerator(a) @ vj @ numerator(b) @ vi
                    amp = first * (brap @ middle @ ket)
                    psi_rate += wi * wj * np.pi * np.mean(
                        amp.imag / (1 - abs(off) ** 2))
                other = total - circle
                for q, qp, sign in ((circle, other, 1), (other, circle, -1)):
                    amp = ((brap @ (vi @ numerator(q) @ vj) @ ket)
                           * (bra @ (vi @ numerator(qp) @ vj) @ ketp))
                    cross_rate += sign * wi * wj * np.pi / 2 * np.mean(
                        amp.imag / (1 - abs(other) ** 2))
        psi += psi_rate * np.sin(delta) / len(deltas)
        cross += cross_rate * np.sin(delta) / len(deltas)
    factor = -2 / (16 * np.pi ** 2 * rate ** 2)
    return factor * psi, factor * cross


def shift_average(c, vertex, points=48, h=1e-4):
    """Angular mean of |matrix element|^2 times transverse shift, E = 1."""
    kf = np.sqrt(1 - c * c)
    mat = np.diag(vertex)

    def state(kx, ky):
        cosine = c / np.sqrt(kx * kx + ky * ky + c * c)
        return np.array([np.sqrt((1 + cosine) / 2), np.sqrt((1 - cosine) / 2)
                         * np.exp(1j * np.arctan2(ky, kx))])

    def connection(kx, ky):
        return -np.angle(np.vdot(state(kx, ky - h),
                                 state(kx, ky + h))) / (2 * h)

    total = 0.0
    for delta in 2 * np.pi * (np.arange(points) + 0.5) / points:
        qx, qy = kf * np.cos(delta), kf * np.sin(delta)

        def element(dy):
            return np.vdot(state(qx, qy + dy), mat @ state(kf, dy))
        phase = np.angle(element(h) / element(-h)) / (2 * h)
        shift = connection(qx, qy) - connection(kf, 0.0) - phase
        total += abs(element(0.0)) ** 2 * shift / points
    return total


def special_ratio(c, phonon):
    """d/u of the impurity, other than the phonon vertex, that obeys TYJ."""
    m1, n1 = hall_factors(c, phonon)
    p1, g1, _ = vertex_numbers(c, phonon)
    roots = np.roots([m1 - n1 - 2 * m1 * n1, -2 * m1 + 2 * m1 * n1,
                      m1 + n1 - 2 * m1 * n1])
    root = roots[np.argmax(abs(roots - g1 / p1))].real
    return root * (1 + c) / (1 - c)


# ---- Tests of the microscopic ingredients ----
def lower_band_curvature(k, mass):
    _, vec = np.linalg.eigh(k * SX + mass * SZ)
    low, up = vec[:, 0], vec[:, 1]
    product = np.vdot(low, SX @ up) * np.vdot(up, SY @ low)
    return -2 * product.imag / (4 * (k * k + mass * mass))


for c in (0.3, 0.5, 0.7):
    berry = -quad(lambda k: k * lower_band_curvature(k, c) / (2 * np.pi),
                  np.sqrt(1 - c * c), np.inf)[0]
    assert abs(berry + c / (4 * np.pi)) < 1e-7

for c, vertex in ((0.3, (1.0, 0.6)), (0.5, (0.8, -0.5))):
    p, g, t = vertex_numbers(c, vertex)
    j = (1 - c) / 2 * p * p - (1 + c) / 2 * g * g + c * p * g
    assert abs(shift_average(c, vertex) - j / np.sqrt(1 - c * c)) < 1e-5

ladder_error = crossed_error = psi_size = 0.0
for c in (0.3, 0.6):
    pair = ((1.0, -0.7), (0.9, 1.2))
    for x in (0.0, 0.35, 1.0):
        parts = semiclassical_parts(c, pair, x)
        ladder_error = max(ladder_error, abs(ladder_limit(c, pair, x)
                                             - sum(parts[:3])))
        psi_part, cross_part = crossed_sum(c, pair, x)
        psi_size = max(psi_size, abs(psi_part))
        crossed_error = max(crossed_error, abs(cross_part - parts[3]))
        m0, n0 = hall_factors(c, pair[0])
        m1, n1 = hall_factors(c, pair[1])
        product = -((x * m0 + (1 - x) * m1) * (x * n0 + (1 - x) * n1)
                    / (4 * np.pi))
        assert abs(sum(parts) - product) < 1e-12
assert ladder_error < 2e-6 and crossed_error < 1e-9 and psi_size < 1e-9

# Longitudinal resistivity and third-moment skew scattering.
c, pair, x = 0.4, ((1.0, -0.7), (0.9, 1.2)), 0.6
rho_scaled, skew_values = [], []
for scale in (4e-4, 2e-4):
    w = variances(c, pair, x, scale)
    rho_scaled.append(1 / ladder(c, pair, w)[1] / scale)
    kappa = 0.5 * scale ** 2
    skew_values.append((ladder(c, pair, w, kappa)[0]
                        - ladder(c, pair, w, -kappa)[0]) / 2)
rho_limit = 2 * rho_scaled[1] - rho_scaled[0]
assert abs(rho_limit * (1 - c * c) / (4 * np.pi) - 1) < 1e-5
p, g, t = vertex_numbers(c, pair[0])
w = variances(c, pair, x, 2e-4)
alpha_test = -0.5 * (0.5 * 2e-4 ** 2 / w[0]) * p * g * (p - g) / t
rho_test = 4 * np.pi * 2e-4 / (1 - c * c)
skew_formula = alpha_test * x / rho_test
skew_limit = 2 * skew_values[1] - skew_values[0]
assert abs(skew_limit / skew_formula - 1) < 1e-4

# ---- TYJ law tested on microscopic sums, with a control impurity ----
energy, mass = 0.060, 0.030                  # eV
c = mass / energy
phonon = (1.0, 1.0)
ratio = special_ratio(c, phonon)
impurity, control = (1.0, ratio), (1.0, -1.0)
m1, n1 = hall_factors(c, phonon)
m0, n0 = hall_factors(c, impurity)
b = -m1 * n1 / (4 * np.pi)
beta = -(m0 - m1) * (n0 - n1) / (4 * np.pi)


def microscopic(vertex, x):
    return (ladder_limit(c, (vertex, phonon), x)
            + sum(crossed_sum(c, (vertex, phonon), x)))


mixtures = (0.0, 0.3, 0.6, 1.0)
special_data = [microscopic(impurity, x) for x in mixtures]
control_data = [microscopic(control, x) for x in mixtures]
tyj_error = max(abs(y - b - beta * x * x)
                for x, y in zip(mixtures, special_data))
control_end = control_data[-1] - control_data[0]
control_miss = max(abs(y - control_data[0] - control_end * x * x)
                   for x, y in zip(mixtures, control_data))
assert tyj_error < 2e-6
assert control_miss > 1e-3
assert abs(beta) > 1e-2

# ---- Worked example: gapped topological-insulator surface, uniform strain ----
hbar_v = 0.25            # eV nm
film = 6.0               # nm
density = 7.7e3          # kg/m^3
sound = 2.0e3            # m/s
deformation = 20.0       # eV
imp_density = 0.04       # 1/nm^2
imp_strength = 0.05      # eV nm^2, multiplies the impurity vertex
curie = 550.0            # K
warping = 0.25           # eV nm^3
bulk_edge = 0.15         # eV, cutoff of the surface band
ev = const.e
kb = const.k / ev
unit_ohm = const.hbar / const.e ** 2
kf = np.sqrt(energy ** 2 - mass ** 2) / hbar_v
stiffness = density * film * 1e-9 * sound ** 2 / ev * 1e-18   # eV/nm^2
temps = np.array([10.0, 20.0, 30.0, 40.0])
p0, g0, t0 = vertex_numbers(c, impurity)
t1 = vertex_numbers(c, phonon)[2]
w0 = imp_density * imp_strength ** 2
w1 = deformation ** 2 * kb * temps / stiffness
to_rho = 4 * np.pi / (hbar_v ** 2 * (1 - c * c))
rho0, rho1 = to_rho * w0 * t0, to_rho * w1 * t1
rho = rho0 + rho1
alpha = (-0.5 * energy * imp_strength / hbar_v ** 2
         * p0 * g0 * (p0 - g0) / t0)
hall = (alpha * rho0 - (m0 * rho0 + m1 * rho1) * (n0 * rho0 + n1 * rho1)
        / (4 * np.pi))
tyj = alpha * rho0 + beta * rho0 ** 2 + b * rho ** 2
assert np.allclose(hall, tyj, rtol=1e-9, atol=1e-12)
mc, nc = hall_factors(c, control)
hall_control = (-(mc * rho0 + m1 * rho1) * (nc * rho0 + n1 * rho1)
                / (4 * np.pi))
slopes = np.diff(hall_control) / np.diff(rho ** 2)
slope_special = np.diff(hall) / np.diff(rho ** 2)

# Sizes of neglected effects.
hall_angle = np.max(abs(hall / rho))
phonon_max = 2 * const.hbar / ev * sound * kf * 1e9


def phonon_hall(e):
    factors = hall_factors(mass / e, phonon)
    return factors[0] * factors[1]


de = 1e-3 * energy
curvature = (phonon_hall(energy + de) - 2 * phonon_hall(energy)
             + phonon_hall(energy - de)) / de ** 2
smearing = (np.pi ** 2 / 6 * (kb * temps[-1]) ** 2 * curvature
            / phonon_hall(energy))
log_part = np.log((bulk_edge / (hbar_v * kf)) ** 2) / np.pi
born = max(abs(impurity[0]) * (energy + mass),
           abs(impurity[1]) * (energy - mass))
born *= imp_strength / (4 * hbar_v ** 2) * np.hypot(1, log_part)

siemens = 1 / unit_ohm
print(f"Largest ladder minus formula: {ladder_error:.1e} e^2/hbar")
print(f"Largest crossed sum minus formula: {crossed_error:.1e} e^2/hbar")
print(f"Largest summed Psi part: {psi_size:.1e} e^2/hbar")
print(f"Skew, ladder / formula: {skew_limit / skew_formula:.6f}")
print(f"TYJ error, special impurity: {tyj_error:.1e} e^2/hbar")
print(f"TYJ misfit, exchange impurity: {control_miss:.4f} e^2/hbar")
print(f"Fermi energy, half gap: {energy:.3f}, {mass:.3f} eV")
print(f"hbar v: {hbar_v:.2f} eV nm; kF: {kf:.4f} 1/nm")
print(f"Film: {film:.1f} nm; mass density: {density:.0f} kg/m^3")
print(f"Sound speed: {sound:.0f} m/s; deformation: {deformation:.0f} eV")
print(f"Impurity density: {imp_density:.3f} 1/nm^2")
print(f"Impurity strength: {imp_strength:.3f} eV nm^2")
print(f"Special impurity d/u: {ratio:.4f} (dimensionless)")
print(f"Impurity p, g, t: {p0:.4f}, {g0:.4f}, {t0:.4f}")
print(f"Phonon t: {t1:.4f}")
print(f"Impurity M, N: {m0:.5f}, {n0:.5f}")
print(f"Phonon M, N: {m1:.5f}, {n1:.5f}")
names = ("intrinsic", "side jump", "non-crossing skew", "crossed")
for name, value in zip(names, semiclassical_parts(c, (impurity, phonon), 0)):
    print(f"Phonon-limited {name}: {value:.5f} e^2/hbar")
print(f"alpha: {alpha:.5f} (dimensionless)")
print(f"b: {b:.5f} e^2/hbar = {b * siemens * 1e6:.3f} uS")
print(f"beta: {beta:.5f} e^2/hbar = {beta * siemens * 1e6:.3f} uS")
print(f"Impurity variance W0: {w0:.3e} eV^2 nm^2")
print(f"Phonon variance at 10 K: {w1[0]:.3e} eV^2 nm^2")
print(f"Residual sheet resistivity rho0: {rho0 * unit_ohm:.2f} ohm")
print(f"alpha rho0: {alpha * rho0 * unit_ohm:.3f} ohm")
print(f"beta rho0^2: {beta * rho0 ** 2 * unit_ohm:.3f} ohm")
for T, r, y in zip(temps, rho, hall):
    print(f"T={T:.0f} K: rho={r * unit_ohm:.2f} ohm, "
          f"b rho^2={b * r * r * unit_ohm:.3f} ohm, "
          f"rho_AH={y * unit_ohm:.3f} ohm")
print(f"Special slope, 10-20 K: {slope_special[0] * siemens * 1e6:.3f} uS")
print(f"Special slope, 30-40 K: {slope_special[-1] * siemens * 1e6:.3f} uS")
print(f"Exchange slope, 10-20 K: {slopes[0] * siemens * 1e6:.3f} uS")
print(f"Exchange slope, 30-40 K: {slopes[-1] * siemens * 1e6:.3f} uS")
print(f"Neglected Hall angle squared: {100 * hall_angle ** 2:.4f} %")
print(f"1/(kF l) at 40 K: {100 * rho[-1] / (4 * np.pi):.2f} %")
print(f"Largest uniform-strain phonon energy / kB: {phonon_max / kb:.2f} K")
print("Largest uniform-strain phonon quantum correction at 10 K: "
      f"{100 * (phonon_max / (kb * temps[0])) ** 2 / 12:.2f} %")
print(f"Thermal smearing of b at 40 K, fixed mu: {100 * smearing:.2f} %")
print(f"Warping coefficient: {warping:.2f} eV nm^3")
print(f"Warping energy / Fermi energy: {100 * warping * kf**3 / energy:.2f} %")
print(f"Bulk band cutoff: {bulk_edge:.2f} eV")
print(f"Next Born order / first: {100 * born:.2f} %")
print(f"Garnet Curie temperature: {curie:.0f} K")
print("Magnetization loss scale at 40 K: "
      f"{100 * (temps[-1] / curie) ** 1.5:.2f} %")
print("success")
```

Printed output:

```
Largest ladder minus formula: 2.4e-08 e^2/hbar
Largest crossed sum minus formula: 2.8e-17 e^2/hbar
Largest summed Psi part: 1.9e-16 e^2/hbar
Skew, ladder / formula: 1.000000
TYJ error, special impurity: 3.9e-09 e^2/hbar
TYJ misfit, exchange impurity: 0.0086 e^2/hbar
Fermi energy, half gap: 0.060, 0.030 eV
hbar v: 0.25 eV nm; kF: 0.2078 1/nm
Film: 6.0 nm; mass density: 7700 kg/m^3
Sound speed: 2000 m/s; deformation: 20 eV
Impurity density: 0.040 1/nm^2
Impurity strength: 0.050 eV nm^2
Special impurity d/u: -5.0000 (dimensionless)
Impurity p, g, t: 0.7500, -1.2500, 3.0625
Phonon t: 0.4375
Impurity M, N: -0.32653, 1.30612
Phonon M, N: 1.14286, 0.57143
Phonon-limited intrinsic: -0.03979 e^2/hbar
Phonon-limited side jump: -0.06821 e^2/hbar
Phonon-limited non-crossing skew: -0.02192 e^2/hbar
Phonon-limited crossed: 0.07795 e^2/hbar
alpha: 0.01469 (dimensionless)
b: -0.05197 e^2/hbar = -12.650 uS
beta: 0.08591 e^2/hbar = 20.911 uS
Impurity variance W0: 1.000e-04 eV^2 nm^2
Phonon variance at 10 K: 2.988e-04 eV^2 nm^2
Residual sheet resistivity rho0: 337.29 ohm
alpha rho0: 4.956 ohm
beta rho0^2: 2.379 ohm
T=10 K: rho=481.28 ohm, b rho^2=-2.930 ohm, rho_AH=4.405 ohm
T=20 K: rho=625.27 ohm, b rho^2=-4.946 ohm, rho_AH=2.389 ohm
T=30 K: rho=769.27 ohm, b rho^2=-7.486 ohm, rho_AH=-0.151 ohm
T=40 K: rho=913.26 ohm, b rho^2=-10.551 ohm, rho_AH=-3.216 ohm
Special slope, 10-20 K: -12.650 uS
Special slope, 30-40 K: -12.650 uS
Exchange slope, 10-20 K: -15.319 uS
Exchange slope, 30-40 K: -14.406 uS
Neglected Hall angle squared: 0.0084 %
1/(kF l) at 40 K: 1.77 %
Largest uniform-strain phonon energy / kB: 6.35 K
Largest uniform-strain phonon quantum correction at 10 K: 3.36 %
Thermal smearing of b at 40 K, fixed mu: 0.53 %
Warping coefficient: 0.25 eV nm^3
Warping energy / Fermi energy: 3.74 %
Bulk band cutoff: 0.15 eV
Next Born order / first: 3.62 %
Garnet Curie temperature: 550 K
Magnetization loss scale at 40 K: 1.96 %
success
```
